# Most informative pulse length for the capture time of a trap: test program

```python
"""
Result under test: a trap is empty at the start of each stress pulse, captures
with rate 1/tau, does not emit before it is read, and each reading tells only
charged or empty.  For a fixed number of pulses, the Fisher information about
tau is largest at pulse length t = x*tau with x = 2 + W0(-2 exp(-2)) = 1.59.

Symbols: x = t/tau; p = probability of a charged trap after one pulse;
J = tau^2 * (Fisher information about tau per pulse) = information on ln(tau).
The "definition" side uses matrix exponentials of the rate equations, sums over
outcomes and numerical derivatives; the other side uses the closed formulas.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw
from scipy.stats import binom, norm


def charge_map(capture_rate, emission_rate, duration, middle_time=0.0):
    """Probabilities of 'charged' at the end, from empty and from charged."""
    c, e = capture_rate, emission_rate
    if middle_time > 0:   # empty -> intermediate -> charged -> empty
        m = 1 / middle_time
        generator = np.array([[-c, 0, e], [c, -m, 0], [0, m, -e]])
    else:
        generator = np.array([[-c, e], [c, -e]])
    propagator = expm(generator * duration)
    return propagator[-1, 0], propagator[-1, -1]


def ideal_probability(t, tau):
    return charge_map(1 / tau, 0.0, t)[0]


def info_from_definition(probability, t, tau, step=1e-4):
    """Mean squared score for ln(tau), summed over the two outcomes."""
    q = probability(t, tau)
    q_up = probability(t, tau * np.exp(step))
    q_down = probability(t, tau * np.exp(-step))
    slope = (q_up - q_down) / (2 * step)
    return slope**2 / q + slope**2 / (1 - q)


def J(x):
    return x**2 / np.expm1(x)


def maximize(function, low, high):
    found = minimize_scalar(lambda z: -function(z), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-8})
    return found.x


# ---------- information of one pulse and of several pulses ----------
for x in (0.2, 1.0, 1.6, 4.0):
    assert abs(ideal_probability(x, 1.0) - (1 - np.exp(-x))) < 1e-12
    assert abs(info_from_definition(ideal_probability, x, 1.0) / J(x) - 1) < 1e-6

n_small, t_small, tau_small, h = 7, 3.0, 2.5, 2.5e-4
counts = np.arange(n_small + 1)


def log_likelihood(tau):
    return binom.logpmf(counts, n_small, ideal_probability(t_small, tau))


score = (log_likelihood(tau_small + h) - log_likelihood(tau_small - h)) / (2 * h)
info_binomial = np.sum(np.exp(log_likelihood(tau_small)) * score**2)
info_formula = n_small * J(t_small / tau_small) / tau_small**2
assert abs(info_binomial / info_formula - 1) < 1e-6

# ---------- the optimum ----------
x_best = 2 + lambertw(-2 * np.exp(-2), 0).real
x_numeric = maximize(
    lambda x: info_from_definition(ideal_probability, x, 1.0), 0.3, 6.0)
assert abs(x_numeric - x_best) < 1e-4
grid = np.linspace(0.05, 12, 240)
info_grid = np.array([info_from_definition(ideal_probability, x, 1.0) for x in grid])
rising = np.diff(info_grid) > 0
assert rising[0] and not rising[-1] and np.sum(rising[1:] != rising[:-1]) == 1
J_best = x_best * (2 - x_best)
p_best = x_best / 2
assert abs(info_from_definition(ideal_probability, x_numeric, 1.0) - J_best) < 1e-6
assert abs(ideal_probability(x_numeric, 1.0) - p_best) < 1e-4


# ---------- exact finite-sample error of the estimator ----------
def exact_relative_error(x, pulses):
    """RMS of tau_estimate/tau - 1; the count 0 (no estimate) is left out."""
    k = np.arange(1, pulses + 1)
    weight = binom.pmf(k, pulses, -np.expm1(-x))
    estimate = np.zeros(pulses)          # count = pulses gives estimate 0
    estimate[:-1] = -x / np.log1p(-k[:-1] / pulses)
    return np.sqrt(np.sum(weight * (estimate - 1)**2) / np.sum(weight))


N = 400
bound = 1 / np.sqrt(N * J_best)
error_best = exact_relative_error(x_best, N)
error_half = exact_relative_error(x_best / 2, N)
error_double = exact_relative_error(2 * x_best, N)
assert abs(error_best / bound - 1) < 0.05        # corrections of order 1/N
assert abs(exact_relative_error(x_best, 4000) * np.sqrt(4000 * J_best) - 1) < 0.01
assert error_best < error_half < error_double
x_least_error = maximize(lambda x: -exact_relative_error(x, 4000), 0.8, 2.6)
assert abs(x_least_error - x_best) < 0.02        # shift of order 1/N

keep_half, keep_double = J(x_best / 2) / J_best, J(2 * x_best) / J_best
x_low90 = brentq(lambda x: J(x) - 0.9 * J_best, 0.1, x_best)
x_high90 = brentq(lambda x: J(x) - 0.9 * J_best, x_best, 8)

# ---------- other ways of measuring, where the optimum differs ----------
for x in (0.5, 1.6, 5.0):   # capture instant observed within the pulse
    seen = quad(lambda s: (s - 1)**2 * np.exp(-s), 0, x)[0] + x**2 * np.exp(-x)
    assert abs(seen - (1 - np.exp(-x))) < 1e-10
assert np.all(np.diff(info_grid / grid) < 0)      # fixed total stress time


def J_no_emptying(x, pulses):
    return -np.expm1(-pulses * x) * x**2 * np.exp(x) / np.expm1(x)**2


def first_capture_probabilities(t, tau, pulses):
    survive = 1 - ideal_probability(t, tau)
    first = survive**np.arange(pulses) * (1 - survive)
    return np.append(first, survive**pulses)


M = 10
for x in (0.3, 0.5, 1.6):
    weight = first_capture_probabilities(x, 1.0, M)
    up = first_capture_probabilities(x, np.exp(1e-4), M)
    down = first_capture_probabilities(x, np.exp(-1e-4), M)
    total = np.sum(weight * (np.log(up / down) / 2e-4)**2)
    assert abs(total / J_no_emptying(x, M) - 1) < 1e-5
x_no_emptying = maximize(lambda x: J_no_emptying(x, M), 0.05, 3)


def best_with_off_time(d):
    return brentq(lambda x: 2 / x - np.exp(x) / np.expm1(x) - 1 / (x + d), 1e-3, 3)


for d in (1.0, 1000.0):
    numeric = maximize(lambda x: info_from_definition(
        ideal_probability, x, 1.0) / (x + d), 0.1, 4)
    assert abs(numeric - best_with_off_time(d)) < 2e-4

# ---------- worked example: rough values, small p-channel transistor ----------
tau = 2e-3                    # s, capture time at stress
temperature = 398.0           # K
recovery = 2.0                # s, low-bias time per cycle, includes the delay
delay = 1e-3                  # s, from end of stress to reading
tau_emit_low = 0.2            # s, emission time at low bias
tau_capture_low = 1000.0      # s, capture time at low bias
tau_emit_stress = 2.0         # s, emission time at stress bias
middle_time = 2e-5            # s, life of an intermediate state
step_mV, noise_mV = 5.0, 0.8  # threshold step of the trap, rms noise
barrier_eV, temperature_error = 0.6, 0.5       # eV, K
mV_per_decade, voltage_error_mV = 300.0, 2.0   # capture time versus gate voltage
oxide_nm, oxide_drop_V = 2.2, 1.5
breakdown_time = 1e5          # s, cautious mean time to breakdown at stress

t_best = x_best * tau
misread = norm.sf(step_mV / (2 * noise_mV))
off_over_tau = recovery / tau
x_off = best_with_off_time(off_over_tau)
count = int(round(N * p_best))
tau_estimate = -t_best / np.log(1 - count / N)


def recorded_probability(t, tau_c, emit_stress=0.0, wait=0.0, low_capture=0.0,
                         low_time=60 * tau_emit_low, error=0.0, middle=0.0):
    """Chance of reading 'charged' in the steady cycle of stress and recovery."""
    a0, a1 = charge_map(1 / tau_c, emit_stress, t, middle)
    b0, b1 = charge_map(low_capture, 1 / tau_emit_low, low_time)
    end = (a0 + (a1 - a0) * b0) / (1 - (a1 - a0) * (b1 - b0))
    r0, r1 = charge_map(low_capture, 1 / tau_emit_low, wait)
    charged = r0 + (r1 - r0) * end
    return error + (1 - 2 * error) * charged


effects = {
    "emission during stress": dict(emit_stress=1 / tau_emit_stress),
    "emission before reading": dict(wait=delay),
    "low-bias capture and finite recovery": dict(low_time=recovery, low_capture=1 / tau_capture_low),
    "misreading by noise": dict(error=misread),
    "intermediate state": dict(middle=middle_time),
}


def bias_percent(settings):
    q = recorded_probability(t_best, tau, **settings)
    return 100 * (-t_best / np.log(1 - q) / tau - 1)


assert abs(bias_percent({})) < 1e-6
biases = {name: bias_percent(settings) for name, settings in effects.items()}
kB_eV = constants.k / constants.e
hot = temperature + temperature_error
biases["temperature error"] = 100 * np.expm1(
    barrier_eV / kB_eV * (1 / hot - 1 / temperature))
biases["gate voltage error"] = 100 * (10**(-voltage_error_mV / mV_per_decade) - 1)
assert all(abs(value) < 100 * bound for value in biases.values())

together = {key: val for s in effects.values() for key, val in s.items()}


def info_together(x):
    return info_from_definition(
        lambda t, tau_c: recorded_probability(t, tau_c, **together), x * tau, tau)


x_together = maximize(info_together, 0.5, 3)
loss_together = 1 - info_together(x_best) / info_together(x_together)
assert 0 <= loss_together < 0.01
breakdown_chance = -np.expm1(-N * t_best / breakdown_time)
assert breakdown_chance < 1e-3

# ---------- printed numbers ----------
print(f"best pulse length / capture time: {x_best:.4f}")
print(f"same, maximized from the definition: {x_numeric:.4f}")
print(f"charged fraction at the optimum: {p_best:.4f}")
print(f"largest J per pulse: {J_best:.4f}")
print(f"relative error times sqrt(N) at optimum: {1/np.sqrt(J_best):.4f}")
print(f"information kept at half the best length: {100*keep_half:.1f} %")
print(f"information kept at twice the best length: {100*keep_double:.1f} %")
print(f"90 % range of t/tau: {x_low90:.3f} to {x_high90:.3f}")
print(f"best t/tau, off-time equal to one tau: {best_with_off_time(1.0):.4f}")
print(f"best t/tau, {M} pulses without emptying: {x_no_emptying:.3f}")
print(f"total J, {M} pulses without emptying: {J_no_emptying(x_no_emptying, M):.3f}")
print(f"total J, {M} best pulses with emptying: {M*J_best:.3f}")
print(f"least-error t/tau, exact sum, 4000 pulses: {x_least_error:.4f}")
print("-- example inputs (rough) --")
print(f"capture time at stress: {tau*1e3:.1f} ms; pulses: {N}")
print(f"temperature: {temperature:.0f} K; recovery per cycle: {recovery:.1f} s")
print(f"oxide: {oxide_nm} nm, voltage drop {oxide_drop_V} V")
print(f"oxide field: {oxide_drop_V/oxide_nm*10:.1f} MV/cm")
print(f"emission time, low bias: {tau_emit_low} s; stress: {tau_emit_stress} s")
print(f"capture time at low bias: {tau_capture_low:.0f} s")
print(f"delay before reading: {delay*1e3:.1f} ms")
print(f"intermediate state life: {middle_time*1e3:.3f} ms")
print(f"trap step: {step_mV} mV; rms noise: {noise_mV} mV")
print(f"barrier: {barrier_eV} eV; temperature error: {temperature_error} K")
print(f"voltage per decade of capture time: {mV_per_decade:.0f} mV")
print(f"gate voltage error: {voltage_error_mV} mV")
print(f"mean time to breakdown (cautious): {breakdown_time:.0e} s")
print("-- example results --")
print(f"best pulse length: {t_best*1e3:.3f} ms")
print(f"expected charged readings: {N*p_best:.1f} of {N}")
print(f"estimate from {count} charged readings: {tau_estimate*1e3:.3f} ms")
print(f"relative error, Fisher bound: {100*bound:.2f} %")
print(f"relative error, exact sum, best length: {100*error_best:.2f} %")
print(f"relative error, exact sum, half length: {100*error_half:.2f} %")
print(f"relative error, exact sum, double length: {100*error_double:.2f} %")
print(f"total stress time: {N*t_best:.3f} s")
print(f"total measuring time: {N*(t_best+recovery)/60:.2f} min")
print(f"off-time / capture time: {off_over_tau:.0f}")
print(f"best t/tau per laboratory time: {x_off:.4f}")
print("-- neglected effects: change of the estimated capture time --")
for name, value in biases.items():
    print(f"{name}: {value:+.3f} %")
print(f"sum of magnitudes: {sum(abs(v) for v in biases.values()):.2f} %")
print(f"chance of one misreading: {misread:.2e}")
print(f"best t/tau with trap and reading effects together: {x_together:.4f}")
print(f"information lost by keeping the ideal length: {100*loss_together:.3f} %")
print(f"chance of breakdown in the whole test: {breakdown_chance:.1e}")
print("all tests passed")
```

It prints:

```
best pulse length / capture time: 1.5936
same, maximized from the definition: 1.5936
charged fraction at the optimum: 0.7968
largest J per pulse: 0.6476
relative error times sqrt(N) at optimum: 1.2426
information kept at half the best length: 80.5 %
information kept at twice the best length: 67.5 %
90 % range of t/tau: 1.004 to 2.346
best t/tau, off-time equal to one tau: 0.9105
best t/tau, 10 pulses without emptying: 0.483
total J, 10 pulses without emptying: 0.973
total J, 10 best pulses with emptying: 6.476
least-error t/tau, exact sum, 4000 pulses: 1.5944
-- example inputs (rough) --
capture time at stress: 2.0 ms; pulses: 400
temperature: 398 K; recovery per cycle: 2.0 s
oxide: 2.2 nm, voltage drop 1.5 V
oxide field: 6.8 MV/cm
emission time, low bias: 0.2 s; stress: 2.0 s
capture time at low bias: 1000 s
delay before reading: 1.0 ms
intermediate state life: 0.020 ms
trap step: 5.0 mV; rms noise: 0.8 mV
barrier: 0.6 eV; temperature error: 0.5 K
voltage per decade of capture time: 300 mV
gate voltage error: 2.0 mV
mean time to breakdown (cautious): 1e+05 s
-- example results --
best pulse length: 3.187 ms
expected charged readings: 318.7 of 400
estimate from 319 charged readings: 1.996 ms
relative error, Fisher bound: 6.21 %
relative error, exact sum, best length: 6.24 %
relative error, exact sum, half length: 6.99 %
relative error, exact sum, double length: 7.67 %
total stress time: 1.275 s
total measuring time: 13.35 min
off-time / capture time: 1000
best t/tau per laboratory time: 1.5915
-- neglected effects: change of the estimated capture time --
emission during stress: +0.146 %
emission before reading: +1.230 %
low-bias capture and finite recovery: -0.015 %
misreading by noise: +0.163 %
intermediate state: +0.635 %
temperature error: -2.171 %
gate voltage error: -1.523 %
sum of magnitudes: 5.88 %
chance of one misreading: 8.89e-04
best t/tau with trap and reading effects together: 1.5445
information lost by keeping the ideal length: 0.063 %
chance of breakdown in the whole test: 1.3e-05
all tests passed
```
